# How misfit strain sets the cracking thickness of AlGaN on GaN

## Problem

An AlGaN film of thickness $h$ is grown coherently on a thick GaN layer with the $c$ axis normal to the surface. AlGaN has the smaller in-plane lattice parameter, so the film is under equal tension in all in-plane directions. Its elastic strain is the misfit strain $\varepsilon>0$. A long straight crack, called a channel crack, can run along the film and cut it from the surface down to the interface.

Creating the crack costs an energy $\Gamma$ per unit area of crack. This counts both new faces, so $\Gamma=2\gamma$ if each face costs $\gamma$. The critical thickness $h_c$ is the thickness above which such a crack can lengthen with a net gain of energy.

1. The misfit strain is doubled while the elastic constants and $\Gamma$ are held fixed. By what factor does $h_c$ change?
2. Find $h_c$ for Al fractions 0.15 and 0.30, taking a misfit strain of 0.024 per unit Al fraction, $\Gamma=4.0$ J/m², and the GaN constants $C_{11},C_{12},C_{13},C_{33},C_{44}=390,145,105,400,105$ GPa for film and substrate alike. All these are rough typical values.
3. Does doubling the Al fraction have the same effect as doubling the strain?

## A tempting solution

The stress is proportional to the strain, so the elastic energy density is proportional to $\varepsilon^2$. A crack of depth $h$ relaxes the material around it to a distance of order $h$ on each side. The relaxed cross-section has an area of order $h^2$, and the energy released per unit length of crack is

$$U\propto\varepsilon^2h^2 .$$

The crack has to pay for its surfaces, and the fracture energy is a fixed property of the material. Cracking therefore begins when $U$ reaches a fixed value. This means $\varepsilon h_c=\text{constant}$, and doubling the strain halves the critical thickness.

## Where it fails

The estimate of $U$ is sound, as shown below. The fault is in the sentence about the cost. What is fixed is the energy per unit area of crack. A unit length of channel has area $h$, so its cost is $\Gamma h$, which is smaller in a thinner film. The two quantities to compare are

$$U\propto\varepsilon^2h^2\qquad\text{and}\qquad\Gamma h .$$

Setting a quantity per unit length equal to a constant per unit area is also a dimensional error, hidden by the proportionality sign. The correct solution needs the balance per unit length, with the factors in place.

## Correct solution

### Stress in the film

Let $x$ be the direction in which the crack opens, $y$ the direction in which it runs, and $z$ the depth. Before cracking, $\varepsilon_{xx}=\varepsilon_{yy}=\varepsilon$, and the free surface requires $\sigma_{zz}=0$:

$$2C_{13}\varepsilon+C_{33}\varepsilon_{zz}=0\quad\Rightarrow\quad\varepsilon_{zz}=-\frac{2C_{13}}{C_{33}}\,\varepsilon .$$

The in-plane stress is then

$$\sigma=(C_{11}+C_{12})\varepsilon+C_{13}\varepsilon_{zz}=M\varepsilon,\qquad M=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}} .$$

A second modulus describes the response to the crack. Far from its ends, a long channel adds no strain along $y$. For an added strain $e_{xx}$ with $e_{yy}=0$ and no added stress along $z$, $e_{zz}=-(C_{13}/C_{33})e_{xx}$, and the added stress is $E'e_{xx}$ with

$$E'=C_{11}-\frac{C_{13}^2}{C_{33}} .$$

The actual field near the crack is not this uniform one. $E'$ serves as a convenient unit of stiffness, and the rest is carried by a pure number found below.

### Why a plane problem is enough

Suppose the channel is already much longer than $h$ and its tip advances by $dL$. The field around the tip moves along unchanged. The net effect is that a slice of intact film of length $dL$, far ahead of the tip, is replaced by a slice of cracked film far behind it. The remote boundaries do not move, so no external work is done. The total energy changes by

$$dE=(\Gamma h-U)\,dL,$$

where $U$ is the elastic energy released per unit length when the film is cut in a plane problem. The shape of the crack front drops out.

### The released energy in terms of the opening

Let $\mathbf u$ be the displacement added by the cut, $e_{ij}$ its strain and $\tau_{ij}$ its stress. With $\sigma^0_{ij}$ the stress before cutting, the change of elastic energy per unit length is

$$\Delta W=\int\Big(\sigma^0_{ij}e_{ij}+\tfrac12\tau_{ij}e_{ij}\Big)dA .$$

Both stresses are in equilibrium, so each term becomes work done at the boundary. Only the crack faces contribute, since the surface is free and the remote boundary is fixed.

Take the right-hand face, with displacement $u_x=\delta/2$, where $\delta(z)$ is the full opening. The outward normal of the material there points along $-x$, so $\sigma^0$ exerts the traction $-\sigma$ and contributes $-\sigma\delta/2$. The left-hand face gives the same, and the first term is $-\int_0^h\sigma\delta\,dz$.

After cutting, the total traction on the faces is zero, so $\tau$ has the opposite traction, $+\sigma$. With its factor $\tfrac12$, the second term is $+\tfrac12\int_0^h\sigma\delta\,dz$. The sum gives

$$U=-\Delta W=\frac12\int_0^h\sigma\,\delta(z)\,dz .$$

### Scaling with thickness

The added field solves a linear problem whose only load is $\sigma$ on the crack faces. If the substrate is much thicker than $h$ and other cracks are far away, $h$ is the only length. The opening must then have the form

$$\delta(z)=\frac{\sigma h}{E'}\,f(z/h),$$

where $f$ depends only on ratios of elastic constants. Inserting this and writing $z=hs$ gives

$$U=\frac{\sigma^2h}{2E'}\int_0^hf(z/h)\,dz=Z\,\frac{\sigma^2h^2}{E'},\qquad Z=\frac12\int_0^1f(s)\,ds .$$

This confirms $U\propto\varepsilon^2h^2$. The energy released per unit area of crack is

$$G=\frac Uh=Z\,\frac{\sigma^2h}{E'} .$$

### The Griffith balance

The channel can lengthen when $dE\le0$, that is, when $G\ge\Gamma$. Equality defines the critical thickness:

$$Z\,\frac{M^2\varepsilon^2h_c}{E'}=\Gamma\quad\Rightarrow\quad h_c=\frac{\Gamma E'}{Z\,M^2\varepsilon^2} .$$

At fixed $M$, $E'$, $Z$ and $\Gamma$,

$$\frac{h_c(2\varepsilon)}{h_c(\varepsilon)}=\frac{\varepsilon^2}{(2\varepsilon)^2}=\frac14 .$$

Doubling the strain reduces the critical thickness fourfold. At the two critical points, $U=\Gamma h_c$ also differs by a factor of four. The tempting solution had assumed it to be the same.

## The number $Z$

The ratio does not depend on $Z$, but the thickness does. A related case can be solved in closed form and bounds $Z$ from below.

Consider an isotropic body with Young's modulus $E$ and Poisson's ratio $\nu$, for which $E'=E/(1-\nu^2)$. A buried crack occupies $x=0$, $|z|<a$, with $\sigma$ acting on its faces. Let $\zeta=z+ix$ and

$$\Phi=\sigma\left(\frac{\zeta}{\sqrt{\zeta^2-a^2}}-1\right),\qquad\bar\Phi=\sigma\left(\sqrt{\zeta^2-a^2}-\zeta\right),$$

so that $\bar\Phi'=\Phi$. For $x>0$ try

$$u_x=\frac{1+\nu}{E}\big[2(1-\nu)\,\mathrm{Im}\,\bar\Phi-x\,\mathrm{Re}\,\Phi\big],$$

$$u_z=\frac{1+\nu}{E}\big[(1-2\nu)\,\mathrm{Re}\,\bar\Phi-x\,\mathrm{Im}\,\Phi\big].$$

Differentiating, with $\partial_z\Phi=\Phi'$ and $\partial_x\Phi=i\Phi'$, and applying Hooke's law for plane strain gives

$$\tau_{xx}=\mathrm{Re}\,\Phi+x\,\mathrm{Im}\,\Phi',\quad\tau_{zz}=\mathrm{Re}\,\Phi-x\,\mathrm{Im}\,\Phi',\quad\tau_{xz}=-x\,\mathrm{Re}\,\Phi' .$$

Equilibrium holds. Along $x$, $\partial_x\tau_{xx}=x\,\mathrm{Re}\,\Phi''$ cancels $\partial_z\tau_{xz}=-x\,\mathrm{Re}\,\Phi''$. Along $z$, $\partial_z\tau_{zz}=\mathrm{Re}\,\Phi'-x\,\mathrm{Im}\,\Phi''$ cancels $\partial_x\tau_{xz}=-\mathrm{Re}\,\Phi'+x\,\mathrm{Im}\,\Phi''$.

On the crack line the square root is $i\sqrt{a^2-z^2}$, so $\mathrm{Re}\,\Phi=-\sigma$. The added stress cancels the original one, as required. Beyond the tips $\mathrm{Im}\,\bar\Phi=0$, so there is no opening. On the crack, $u_x=(2/E')\,\mathrm{Im}\,\bar\Phi$, and the opening is an ellipse:

$$\delta=2u_x=\frac{4\sigma}{E'}\sqrt{a^2-z^2} .$$

The half of the body with $z>0$ releases

$$U=\frac12\int_0^a\sigma\delta\,dz=\frac{2\sigma^2}{E'}\cdot\frac{\pi a^2}{4}=\frac{\pi}{2}\,\frac{\sigma^2a^2}{E'} .$$

By symmetry, this half is a surface crack of depth $a$ whose surface is held flat, $u_z=0$ at $z=0$. A real film surface is free to move. The equilibrium displacement minimises the energy, and removing a constraint can only lower the minimum or leave it unchanged. The released energy cannot fall, so $Z\ge\pi/2\approx1.571$ for the isotropic film.

A finite-element minimisation of the elastic energy gives 1.569 for the constrained case, 0.1 % below $\pi/2$. With a free surface and $\nu=0.25$ it gives $Z=1.973$. With the GaN constants it gives $Z=2.127$. Refining the mesh raises this last value by 0.06 %, and doubling the size of the body raises it by 0.07 %. The converged values for an infinite body are about 0.15 % higher than those computed, 1.976 and 2.130. The thicknesses below use 2.127 and are too large by the same fraction, which amounts to less than 1 nm.

## Numbers for the two films

The moduli are

$$M=390+145-\frac{2(105)^2}{400}=479.9\ \text{GPa},\qquad E'=390-\frac{105^2}{400}=362.4\ \text{GPa}.$$

At Al fraction 0.15 the strain is $0.024\times0.15=0.36$ %, and the stress is $479.9\times0.0036=1.728$ GPa. Since 1 GPa·nm = 1 J/m²,

$$h_c=\frac{4.0\times362.4}{2.127\times(1.728)^2}\ \text{nm}\approx228\ \text{nm}.$$

At Al fraction 0.30 the strain is 0.72 %, the stress is 3.455 GPa, and $h_c\approx57$ nm.

The balance $U(h)=\Gamma h$ was also solved numerically, without using the scaling law, in a body whose half width and depth stayed at 12,000 nm for both films. The roots are 228.4 and 57.1 nm, with a ratio of 4.004. The excess of 0.1 % over four has the sign expected from the finite body: the body is smaller relative to the thicker film, and a relatively smaller body gives a slightly smaller $Z$ and hence a larger root.

The tempting solution would have allowed $228/2=114$ nm at the higher strain. Since $G$ is proportional to $h$ at fixed strain, such a film would have $G=4.0\times114/57=8$ J/m², twice the fracture energy.

## Doubling the Al fraction

The fourfold rule concerns the total elastic strain at fixed material constants. A change of composition can break both conditions.

**Material constants.** Take AlN constants of 400, 140, 110, 370 and 115 GPa in the same order, a fracture energy of 5.0 J/m² for AlN, and linear interpolation for the film. These are again rough values. The critical thicknesses become 238 and 62 nm, and their ratio is 3.84. Most of the departure from four comes from the fracture energy, which rises from 4.15 to 4.30 J/m² between the two films. That alone would give $4\times4.15/4.30=3.86$.

**Other strain.** If the GaN layer is itself strained by a foreign substrate, the film carries an additional strain $\varepsilon_0$ that does not depend on its Al content. Then $h_c\propto(\varepsilon+\varepsilon_0)^{-2}$, and doubling the misfit part alone gives

$$\frac{h_c(\varepsilon)}{h_c(2\varepsilon)}=\left(\frac{2\varepsilon+\varepsilon_0}{\varepsilon+\varepsilon_0}\right)^2 .$$

For $\varepsilon_0=+0.1$ % the ratio is $(0.82/0.46)^2=3.18$, with thicknesses of 140 and 44 nm. For $\varepsilon_0=-0.1$ % it is $(0.62/0.26)^2=5.69$, with 438 and 77 nm. The effect is larger for the film of low Al content, because the same $\varepsilon_0$ is a larger part of its strain.

These values hold for a crack that stops at the interface. With positive $\varepsilon_0$ the GaN is under tension too, and a crack that enters it releases energy there as well. This lowers $h_c$ further and changes the ratio. With the same elastic constants throughout, the formula for $h_c$ shows that at $+0.1$ % a GaN layer thicker than about 3 µm could be cracked even without the film. A substrate softer than GaN, such as silicon, lowers this limit.

Misfit dislocations at the film interface also reduce the film's tension, but they do not relax the GaN, and their density generally depends on the Al content. Arrays in both in-plane directions, with a spacing of 1000 nm and an in-plane edge component of 0.3 nm, relieve $0.3/1000=0.03$ % of strain on average. The relief varies along the film, but if it is treated as uniform, $h_c$ of the 0.15 film rises from 228 to 272 nm.

**Temperature.** GaN is taken to expand more than AlN in the plane, by roughly $1.4\times10^{-6}$ per kelvin. If 0.36 % is the strain at room temperature, the 0.15 film is under more tension at a growth temperature 1000 K higher, by $1.4\times10^{-6}\times0.15\times1000=0.021$ %. Its critical thickness there is 204 nm, about 11 % lower. This is an upper estimate: the assumed gap is close to the room-temperature value, and the expansion coefficient of AlN rises faster with temperature than that of GaN, so the gap averaged over 1000 K can be much smaller. In this estimate the thermal strain is proportional to the Al fraction, just as the misfit is, so it leaves the fourfold ratio unchanged.

## If the crack enters the GaN

So far the crack has stopped at the interface. With equal elastic constants, a crack of depth $a\le h$ sees the same uniform stress as in a film of thickness $a$, so $U(a)=Z\sigma^2a^2/E'$. The energy gained per unit area by deepening it is

$$\frac{dU}{da}=\frac{2Z\sigma^2a}{E'} .$$

At $a=h$ this is $2G$. At the critical thickness it equals $2\Gamma$, so a crack that reaches the interface has energy to spare for going deeper, unless the fracture energy of the GaN is at least twice that of the film.

Let the GaN be unstrained, the depth free, and the fracture energy of GaN equal to that of the film. The channel can then run as soon as $U(a)/a$ reaches $\Gamma$ for some depth. Below the interface there is no misfit stress to release, so the gain from going deeper is limited. Among depths scanned in steps of $0.05h$, $U(a)/a$ is largest at $a=1.20h$, and $h_c$ falls by 4.6 %, to 218 and 54 nm.

The ratio remains four. By the same scaling argument, $U=(\sigma^2h^2/E')\,g(a/h)$, and therefore

$$\frac{U}{a}=\frac{\sigma^2h}{E'}\,\frac{g(s)}{s},\qquad s=\frac ah .$$

The best $s$ depends on neither strain nor thickness. Maximising over it replaces $Z$ by another constant.

## Comparison with real films

An AlGaN film on GaN can serve as the barrier of a high-electron-mobility transistor. Take a barrier 25 nm thick as an example. For a 25 nm film the model gives $G=0.44$ J/m² at Al fraction 0.15 and 1.75 J/m² at 0.30. Both lie below the assumed 4.0 J/m², so in this model, with the GaN unstrained, a channel crack cannot run in either barrier. The absolute thicknesses are no better known than $\Gamma$, to which they are proportional. An assumption that often fails in devices is that misfit is the only strain, because the GaN is commonly grown on silicon, silicon carbide or sapphire. In the example, 0.1 % of template strain moves $h_c$ of the 0.15 film from 228 nm to 140 or 438 nm for a crack that stops at the interface, more than the other corrections estimated here. If the crack may cut through a 2 µm GaN layer at $+0.1$ %, on a substrate of equal stiffness, the limit falls to about 70 nm. This order depends on the sizes assumed: dislocation arrays with a spacing of 300 nm would also change the strain by 0.1 %. Piezoelectric stress is left out as well. In a biased transistor, a field of several MV/cm across the barrier adds a local stress equivalent to as much as about 0.1 % of strain.

The criterion also says nothing about how a crack starts. Above $h_c$ a long channel gains energy by running, but a film without a suitable flaw may remain whole. As a design limit, $h_c$ therefore applies to films that may contain such flaws, and it must be evaluated with the total strain at the temperature where that strain is largest. If the GaN is also under tension, the limit must allow for cracks that run into it, which can cut thinner films. The numerical output lists the inputs and the finite-element values.

## Computed results

```
INPUTS (rough typical values)
GaN C11,C12,C13,C33,C44: 390, 145, 105, 400, 105 GPa
AlN C11,C12,C13,C33,C44: 400, 140, 110, 370, 115 GPa
misfit strain per unit Al fraction: 0.024
fracture energy GaN, AlN: 4.0, 5.0 J/m^2
Al fractions: 0.15, 0.30
FIXED-MODULUS MODEL (GaN constants)
biaxial modulus M: 479.9 GPa
plane-strain modulus E': 362.4 GPa
misfit strains: 0.36 %, 0.72 %
film stresses: 1.728, 3.455 GPa
buried crack number, computed: 1.5690
buried crack number, pi/2: 1.5708
Z, isotropic film (Poisson ratio 0.25): 1.973
Z, GaN constants: 2.127
shift of Z, finer mesh: +0.056 %
shift of Z, body twice as large: +0.069 %
critical thickness, formula: 228.4, 57.1 nm
critical thickness, energy root: 228.4, 57.1 nm
half width and depth of body for roots: 12000 nm
ratio of energy roots: 4.004
G of 25 nm barrier, low and high Al: 0.44, 1.75 J/m^2
NEGLECTED EFFECTS
alloy constants and fracture energy, h_c: 238.3, 62.1 nm
ratio with alloy values: 3.838
crack into GaN, best scanned depth/h: 1.20
crack into GaN, h_c multiplied by: 0.954
crack into GaN, h_c: 217.8, 54.5 nm
expansion gap GaN-AlN: 1.4e-06 1/K, cooling 1000 K
extra tension at growth, low Al: 0.021 %
h_c at growth, low Al: 203.9 nm
template strain +0.1 %: h_c 139.9, 44.0 nm, ratio 3.18
template strain -0.1 %: h_c 437.9, 77.0 nm, ratio 5.69
misfit arrays: Burgers part 0.3 nm, spacing 1000 nm
strain relieved by arrays: 0.030 %
h_c with relief, low Al: 271.8 nm
```
